# Frozen-core error in the LDA ionization energy of sodium: test program

```python
"""Frozen-core error of the ionization energy of sodium in spin-restricted LDA.

Result under test: with the core frozen from the neutral atom, the ionization
energy is too high by Delta = E_ion[frozen core] - E_ion[relaxed core], and to
second order Delta = -1/2 * integral(w * dn). Here w is the Kohn-Sham potential
of the bare frozen core minus that of the neutral atom, and dn is the
self-consistent linear response of the core density to w.

Symbols: r radius, p electrons per radial node (density times volume weight),
v potential without the centrifugal term, eps orbital energies, chi0 response of
independent electrons, kernel Hartree plus xc kernel. Hartree atomic units.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.special import roots_jacobi, eval_legendre
from scipy.constants import value
from pyscf import gto, dft

Z = 11
HARTREE_EV = value('Hartree energy in eV')
NEUTRAL = {0: [2, 2, 1], 1: [6]}
CORE = {0: [2, 2], 1: [6]}


def lda(n):
    """Slater exchange and Perdew-Wang correlation: energy per electron, potential."""
    n = np.maximum(n, 1e-30)
    rs = (3 / (4 * np.pi * n)) ** (1 / 3)
    ex = -0.75 * (3 * n / np.pi) ** (1 / 3)
    A, a1, b1, b2, b3, b4 = 0.031091, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294
    q0 = -2 * A * (1 + a1 * rs)
    q1 = 2 * A * (b1 * rs**0.5 + b2 * rs + b3 * rs**1.5 + b4 * rs**2)
    dq1 = A * (b1 * rs**-0.5 + 2 * b2 + 3 * b3 * rs**0.5 + 4 * b4 * rs)
    log = np.log1p(1 / q1)
    ec = q0 * log
    dec = -2 * A * a1 * log - q0 * dq1 / (q1**2 + q1)
    return ex + ec, 4 / 3 * ex + ec - rs / 3 * dec


class RadialGrid:
    """Legendre-Lobatto nodes mapped to 0 < r < box, u(r) = 0 at both ends."""

    def __init__(self, degree, scale=1.0, box=40.0):
        inner = roots_jacobi(degree - 1, 1, 1)[0]
        x = np.concatenate(([-1.0], inner, [1.0]))
        leg = eval_legendre(degree, x)
        weight = 2 / (degree * (degree + 1) * leg**2)
        gap = x[:, None] - x[None, :]
        np.fill_diagonal(gap, 1.0)
        D = leg[:, None] / leg[None, :] / gap
        np.fill_diagonal(D, 0.0)
        np.fill_diagonal(D, -D.sum(axis=1))
        beta = 2 * scale / box
        r = scale * (1 + x) / (1 - x + beta)
        slope = scale * (2 + beta) / (1 - x + beta) ** 2
        stiff = (D.T @ np.diag(weight / slope) @ D)[1:-1, 1:-1]
        stiff = (stiff + stiff.T) / 2
        self.r = r[1:-1]
        self.mass = (weight * slope)[1:-1]
        root = np.sqrt(self.mass)
        kinetic = 0.5 * stiff / np.outer(root, root)
        self.h = {l: kinetic + np.diag(l * (l + 1) / (2 * self.r**2))
                  for l in (0, 1)}
        inverse = np.linalg.inv(stiff)
        inverse = (inverse + inverse.T) / 2
        self.coulomb = 1 / box + inverse / np.outer(self.r, self.r)
        self.volume = 4 * np.pi * self.r**2 * self.mass

    def screening(self, p):
        return self.coulomb @ p + lda(p / self.volume)[1]

    def energy(self, kinetic, p, v_ext):
        exc = lda(p / self.volume)[0]
        return kinetic + p @ v_ext + 0.5 * p @ self.coulomb @ p + p @ exc


def solve_atom(grid, occupation, v_ext):
    """Self-consistent ground state with the given shell occupations."""
    v = -(1 + (Z - 1) * np.exp(-1.5 * grid.r)) / grid.r
    for _ in range(400):
        eps, orb = {}, {}
        p, band = np.zeros_like(grid.r), 0.0
        for l, occ in occupation.items():
            eps[l], orb[l] = eigh(grid.h[l] + np.diag(v))
            for k, f in enumerate(occ):
                p = p + f * orb[l][:, k] ** 2
                band += f * eps[l][k]
        change = v_ext + grid.screening(p) - v
        if p @ np.abs(change) < 1e-8:
            total = grid.energy(band - p @ v, p, v_ext)
            return dict(E=total, p=p, v=v, eps=eps, orb=orb)
        v = v + 0.35 * change
    raise RuntimeError("self-consistency not reached")


def frozen_and_relaxed(grid):
    """Neutral atom, relaxed ion, and ion with the neutral atom's core."""
    v_nuc = -Z / grid.r
    atom = solve_atom(grid, NEUTRAL, v_nuc)
    ion = solve_atom(grid, CORE, v_nuc)
    p_core, band = np.zeros_like(grid.r), 0.0
    for l, occ in CORE.items():
        for k, f in enumerate(occ):
            p_core = p_core + f * atom['orb'][l][:, k] ** 2
            band += f * atom['eps'][l][k]
    E_frozen = grid.energy(band - p_core @ atom['v'], p_core, v_nuc)
    return atom, ion, p_core, E_frozen


grid = RadialGrid(80)
atom, ion, p_core, E_frozen = frozen_and_relaxed(grid)
I_relaxed = ion['E'] - atom['E']
I_frozen = E_frozen - atom['E']
delta = I_frozen - I_relaxed
assert delta > 0

# Driving potential and its Hartree and xc parts
v_nuc = -Z / grid.r
w = v_nuc + grid.screening(p_core) - atom['v']
w_hartree = -grid.coulomb @ (atom['p'] - p_core)
w_xc = w - w_hartree

# Linear response of the ten core electrons; occupied pairs cancel in chi0
chi0 = np.zeros((grid.r.size, grid.r.size))
for l, occ in CORE.items():
    eps, orb = atom['eps'][l], atom['orb'][l]
    empty = slice(len(occ), None)
    for k, f in enumerate(occ):
        pair = orb[:, [k]] * orb[:, empty]
        chi0 += 2 * f * (pair / (eps[k] - eps[empty])) @ pair.T
density = p_core / grid.volume
step = 1e-4
f_xc = (lda(density * (1 + step))[1] - lda(density * (1 - step))[1])
f_xc = f_xc / (2 * step * np.maximum(density, 1e-30))
f_xc[density < 1e-14] = 0.0   # rounding noise only, no charge there
kernel = grid.coulomb + np.diag(f_xc / grid.volume)


def second_order(drive):
    dp = np.linalg.solve(np.eye(grid.r.size) - chi0 @ kernel, chi0 @ drive)
    return -0.5 * drive @ dp, dp


delta2, dp_linear = second_order(w)
delta2_bare = -0.5 * w @ chi0 @ w
delta2_hartree = second_order(w_hartree)[0]
delta2_xc = second_order(w_xc)[0]
dp_true = ion['p'] - p_core
delta_trap = -0.5 * w @ dp_true
delta_third = (2 * delta_trap + delta2) / 3


# Relaxation energy when only a fraction lam of w acts on the core
def relaxation(lam):
    extra = -(1 - lam) * w
    relaxed = solve_atom(grid, CORE, v_nuc + extra)
    return E_frozen + extra @ p_core - relaxed['E']


LAM = 0.2
stationary = relaxation(0.0)
curvature = (relaxation(LAM) + relaxation(-LAM)) / (2 * LAM**2)
assert abs(stationary) < 1e-7
assert abs(curvature - delta2) < 0.01 * delta2
assert abs(delta2 - delta) < 0.3 * delta
assert abs(delta_trap - delta) < 0.3 * delta
assert abs(delta_third - delta) < max(abs(delta2 - delta), 0.01 * delta)

# More radial nodes
fine = RadialGrid(100)
atom_f, ion_f, _, E_frozen_f = frozen_and_relaxed(fine)
I_fine = ion_f['E'] - atom_f['E']
delta_fine = E_frozen_f - ion_f['E']
assert abs(I_fine - I_relaxed) < 1e-6
assert abs(delta_fine - delta) < 0.01 * delta

# Independent three-dimensional calculation in even-tempered Gaussians
basis = [[0, [0.015 * 2.2**k, 1.0]] for k in range(22)]
basis += [[1, [0.05 * 2.2**k, 1.0]] for k in range(13)]
mol = gto.M(atom='Na 0 0 0', basis={'Na': basis}, charge=1, spin=0, verbose=0)


def gaussian_atom(valence):
    mf = dft.RKS(mol)
    mf.xc = 'LDA_X,LDA_C_PW'
    mf.grids.atom_grid = {'Na': (120, 110)}
    mf.grids.prune = None
    mf.small_rho_cutoff = 0
    mf.conv_tol = 1e-11
    mf.max_cycle = 100

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros(len(mo_energy))
        occ[:5] = 2.0
        occ[5] = valence
        return occ

    mf.get_occ = occupations
    mf.kernel()
    assert mf.converged
    return mf


g_atom, g_ion = gaussian_atom(1.0), gaussian_atom(0.0)
core_orbitals = g_atom.mo_coeff[:, :5]
g_frozen = g_ion.energy_tot(dm=2 * core_orbitals @ core_orbitals.T)
I_gauss = g_ion.e_tot - g_atom.e_tot
delta_gauss = g_frozen - g_ion.e_tot
assert abs(g_atom.e_tot - atom['E']) < 2e-3
assert abs(I_gauss - I_relaxed) < 2e-4
assert abs(delta_gauss - delta) < 0.05 * delta

# The core contracts when the valence electron leaves
r2_neutral, r2_ion = p_core @ grid.r**2, ion['p'] @ grid.r**2
assert r2_ion < r2_neutral


def show(label, number, unit, digits=6):
    print(f"{label}: {number:.{digits}f} {unit}")


print(f"Nuclear charge: {Z}; radial nodes: {grid.r.size}, check {fine.r.size}")
show("E neutral atom", atom['E'], "Ha")
show("E ion, relaxed core", ion['E'], "Ha")
show("E ion, frozen core", E_frozen, "Ha")
show("3s orbital energy, neutral", atom['eps'][0][2], "Ha")
show("2p orbital energy, neutral", atom['eps'][1][0], "Ha")
show("2p orbital energy, ion", ion['eps'][1][0], "Ha")
show("I relaxed core", I_relaxed, "Ha")
show("I frozen core", I_frozen, "Ha")
show("I relaxed core", I_relaxed * HARTREE_EV, "eV", 4)
show("I frozen core", I_frozen * HARTREE_EV, "eV", 4)
show("Delta direct", delta * 1e6, "microhartree", 2)
show("Delta direct", delta * HARTREE_EV * 1e3, "meV", 3)
show("Delta second order", delta2 * 1e6, "microhartree", 2)
show("Delta second order", delta2 * HARTREE_EV * 1e3, "meV", 3)
show("Second order / direct", delta2 / delta, "(ratio)", 4)
show("Delta trapezoid", delta_trap * 1e6, "microhartree", 2)
show("Delta third-order combination", delta_third * 1e6, "microhartree", 2)
show("Second order without kernel", delta2_bare * 1e6, "microhartree", 2)
show("Second order, Hartree part of w only", delta2_hartree * 1e6, "microhartree", 2)
show("Second order, xc part of w only", delta2_xc * 1e6, "microhartree", 2)
for name, l, k in (("1s", 0, 0), ("2s", 0, 1), ("2p", 1, 0)):
    show(f"Mean w over {name}", atom['orb'][l][:, k] ** 2 @ w, "Ha", 5)
show("Core electrons displaced, ion", 0.5 * np.abs(dp_true).sum(), "electrons", 5)
show("Core electrons displaced, linear", 0.5 * np.abs(dp_linear).sum(),
     "electrons", 5)
show("Core sum of r^2, neutral", r2_neutral, "bohr^2", 5)
show("Core sum of r^2, ion", r2_ion, "bohr^2", 5)
show("Fraction lambda in curvature test", LAM, "(number)", 1)
show("Delta2 from curvature test", curvature * 1e6, "microhartree", 2)
show("Relaxation at lambda = 0", stationary * 1e6, "microhartree", 4)
show("I relaxed, more nodes", I_fine, "Ha")
show("Delta, more nodes", delta_fine * 1e6, "microhartree", 2)
show("I relaxed, Gaussian basis", I_gauss, "Ha")
show("Delta, Gaussian basis", delta_gauss * 1e6, "microhartree", 2)
print("verified")
```

Printed output:

```
Nuclear charge: 11; radial nodes: 79, check 99
E neutral atom: -161.436188 Ha
E ion, relaxed core: -161.246416 Ha
E ion, frozen core: -161.245776 Ha
3s orbital energy, neutral: -0.103473 Ha
2p orbital energy, neutral: -1.060346 Ha
2p orbital energy, ion: -1.343075 Ha
I relaxed core: 0.189772 Ha
I frozen core: 0.190412 Ha
I relaxed core: 5.1640 eV
I frozen core: 5.1814 eV
Delta direct: 640.04 microhartree
Delta direct: 17.416 meV
Delta second order: 676.94 microhartree
Delta second order: 18.420 meV
Second order / direct: 1.0577 (ratio)
Delta trapezoid: 623.13 microhartree
Delta third-order combination: 641.06 microhartree
Second order without kernel: 980.74 microhartree
Second order, Hartree part of w only: 148.03 microhartree
Second order, xc part of w only: 236.29 microhartree
Mean w over 1s: -0.31465 Ha
Mean w over 2s: -0.29877 Ha
Mean w over 2p: -0.29781 Ha
Core electrons displaced, ion: 0.01928 electrons
Core electrons displaced, linear: 0.02006 electrons
Core sum of r^2, neutral: 6.69590 bohr^2
Core sum of r^2, ion: 6.60543 bohr^2
Fraction lambda in curvature test: 0.2 (number)
Delta2 from curvature test: 677.09 microhartree
Relaxation at lambda = 0: 0.0000 microhartree
I relaxed, more nodes: 0.189772 Ha
Delta, more nodes: 640.04 microhartree
I relaxed, Gaussian basis: 0.189772 Ha
Delta, Gaussian basis: 639.91 microhartree
verified
```
